\section*{Can heat flow up the local temperature gradient in a phonon fluid?}

\section*{Question}

I am modelling heat flow at a few kelvin in a clean dielectric crystal, where most phonon collisions conserve crystal momentum. With a viscous term in the heat equation, some solutions contain closed loops of heat flux. On part of such a loop the flux seems to point from colder to hotter material.

My objection is the second law. The entropy flux is $\mathbf q/T$ and energy is conserved, so the local entropy production should be $\mathbf q\cdot\nabla(1/T)=-\mathbf q\cdot\nabla T/T^2$. If this must be nonnegative at each point, heat cannot run up the gradient anywhere. Are the loops an artefact, or is the argument wrong? If it is wrong, what replaces it, and how large could the effect be in a real crystal?

\section*{Answer}

The argument is wrong for a viscous phonon fluid, because $\mathbf q/T$ is not its whole entropy flux. Shear of the heat flow carries entropy too. Once that is counted, the production is nonnegative at each point even where heat flows uphill, and a heat vortex must contain uphill stretches unless its loops are isotherms.

Two notions need separating. \emph{Uphill flow} means $\mathbf q\cdot\nabla T>0$ at a point. \emph{Backflow} means flux against the overall direction from source to sink. Neither implies the other.

\subsection*{The heat equation from phonon kinetics}

I take steady flow, small deviations from a uniform temperature $T_0$, three equal branches with linear isotropic dispersion and speed $c$, and constant mean free paths: $\Lambda_N=c\tau_N$ for normal (momentum-conserving) collisions, $\Lambda_R=c\tau_R$ for resistive ones. The algebra uses atomic units, with temperature measured as an energy, so $\hbar=k_B=1$. From here on $T$ is the deviation from $T_0$, defined by the local energy density.

Let $g(\mathbf r,\mathbf s)$ be the energy deviation carried in direction $\mathbf s$, and $\langle\cdot\rangle$ the average over directions. Then $\langle g\rangle=CT$, with $C$ the heat capacity per volume, and $\mathbf q=c\langle\mathbf s g\rangle$. Resistive collisions relax $g$ to $CT$, normal ones to a drifting distribution with the same flux:
\begin{equation}
c\,\mathbf s\cdot\nabla g=-\frac{g-CT}{\tau_R}-\frac{g-CT-3\mathbf s\cdot\mathbf q/c}{\tau_N}.
\end{equation}
The factor 3 follows from $\langle s_is_j\rangle=\delta_{ij}/3$. Averaging gives $\nabla\cdot\mathbf q=0$. Now write $g=CT+3\mathbf s\cdot\mathbf q/c+g_2$, where $g_2$ carries neither energy nor flux. With $1/\tau=1/\tau_N+1/\tau_R$ the right side becomes $-3\mathbf s\cdot\mathbf q/(c\tau_R)-g_2/\tau$.

The part of the left side that is quadratic in $\mathbf s$ is, at leading order in gradients, $3s_is_je_{ij}$, with $e_{ij}=\tfrac12(\partial_iq_j+\partial_jq_i)$. Its average vanishes since $e_{ii}=\nabla\cdot\mathbf q=0$. Hence $g_2=-3\tau s_is_je_{ij}$. Multiply the kinetic equation by $cs_i$ and average, using
\begin{equation}
\langle s_is_js_ks_l\rangle=\tfrac1{15}(\delta_{ij}\delta_{kl}+\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk}),
\end{equation}
which gives $\langle s_is_jg_2\rangle=-\tfrac25\tau e_{ij}$:
\begin{equation}
\frac{c^2C}{3}\partial_iT-\frac{2c^2\tau}{5}\partial_je_{ij}=-\frac{q_i}{\tau_R}.
\end{equation}
Since $\nabla\cdot\mathbf q=0$, $2\partial_je_{ij}=\nabla^2q_i$. Multiplying by $\tau_R$ yields the Guyer--Krumhansl equation,
\begin{equation}
\mathbf q-\ell^2\nabla^2\mathbf q=-\kappa\nabla T,\qquad \kappa=\frac{Cc\Lambda_R}{3},\qquad \ell^2=\frac{\Lambda\Lambda_R}{5},
\label{gk}
\end{equation}
with $\Lambda=c\tau$. It needs the flow to vary slowly over $\Lambda$, and so cannot be trusted within about $\Lambda$ of a wall.

\subsection*{The entropy production}

To second order, a change $\delta n$ in the occupation $n$ of a mode of frequency $\omega$ changes its entropy by $\omega\,\delta n/T_0-\delta n^2/[2n(n+1)]$. In this model both heating and drift give $\delta n=\omega n(n+1)\,g/(CT_0^2)$, and $C=\sum\omega^2n(n+1)/T_0^2$. Summing over modes, the entropy density changes by
\begin{equation}
\delta s=\frac{\langle g\rangle}{T_0}-\frac{\langle g^2\rangle}{2CT_0^2}.
\end{equation}
Collisions conserve $\langle g\rangle$, so they produce entropy only through the second term:
\begin{align}
\sigma&=\frac1{CT_0^2}\Big\langle g\Big(\frac{3\mathbf s\cdot\mathbf q}{c\tau_R}+\frac{g_2}{\tau}\Big)\Big\rangle
=\frac1{CT_0^2}\Big(\frac{3q^2}{c^2\tau_R}+\frac{\langle g_2^2\rangle}{\tau}\Big)\nonumber\\
&=\frac1{CT_0^2}\Big(\frac{3q^2}{c^2\tau_R}+\frac{6\tau}{5}e_{ij}e_{ij}\Big)
=\frac{q^2+2\ell^2e_{ij}e_{ij}}{\kappa T_0^2}\ \ge 0.
\label{sigma}
\end{align}
The cross terms vanish because $g_2$ is orthogonal to $1$ and $\mathbf s$. The last step uses $3/(Cc^2\tau_R)=1/\kappa$ and $6\tau/(5C)=2\ell^2/\kappa$.

To compare with your expression, take the scalar product of (\ref{gk}) with $\mathbf q$ and use
\begin{equation}
q_i\nabla^2q_i=2q_i\partial_je_{ij}=\partial_j(2q_ie_{ij})-2e_{ij}e_{ij},
\end{equation}
where symmetry of $e_{ij}$ turned $e_{ij}\partial_jq_i$ into $e_{ij}e_{ij}$. Dividing by $\kappa T_0^2$,
\begin{equation}
-\frac{\mathbf q\cdot\nabla T}{T_0^2}+\partial_j\Big(\frac{2\ell^2q_ie_{ij}}{\kappa T_0^2}\Big)=\sigma.
\label{balance}
\end{equation}
The first term is the divergence of $\mathbf q/T$, your candidate. The second is the divergence of the entropy flux carried by shear. The sum is nonnegative, while the first term alone may be negative.

What happens to the total? At a straight wall $y=\text{const}$ with no tangential flux, the shear entropy flux through the wall is proportional to $q_xe_{xy}+q_ye_{yy}$. Here $q_x=0$ along the wall, hence $e_{yy}=\partial_yq_y=-\partial_xq_x=0$, and the flux vanishes. For such walls, with periodic ends,
\begin{equation}
-\int\frac{\mathbf q\cdot\nabla T}{T_0^2}\,dV=\int\sigma\,dV\ge0 .
\end{equation}
With these boundary conditions your inequality survives as a statement about the whole sample. Slip along the wall would add a surface term to the balance.

\subsection*{Why a vortex must run uphill}

Follow a closed streamline without stagnation points. The line element is parallel to the flux, $d\mathbf l=\mathbf q\,dl/|\mathbf q|$, and $T$ returns to its starting value:
\begin{equation}
0=\oint\nabla T\cdot d\mathbf l=\oint\frac{\mathbf q\cdot\nabla T}{|\mathbf q|}\,dl .
\end{equation}
Unless the loop is an isotherm, $\mathbf q\cdot\nabla T$ is therefore positive on part of it and negative on another part. Integrating (\ref{gk}) around the loop gives
\begin{equation}
\oint\mathbf q\cdot d\mathbf l=\ell^2\oint\nabla^2\mathbf q\cdot d\mathbf l ,
\end{equation}
so the gradient does no net driving and viscosity sustains the circulation. For $\ell=0$ the left side would have to vanish although it is positive; Fourier conduction has no such loops.

\subsection*{A strip with facing contacts}

Let heat enter a strip $|y|<h$ through the lower wall and leave through the upper one, with the same profile at both and period $L$:
\begin{equation}
q_y=q_p\cos^{24}\frac{\pi x}{L}=q_p\Big(g_0+\sum_{n=1}^{12}g_n\cos k_nx\Big),\quad q_x=0,\quad k_n=\frac{2\pi n}{L}.
\end{equation}
Writing the cosine as two exponentials and expanding gives $g_0=2^{-24}\binom{24}{12}$ and $g_n=2^{-23}\binom{24}{12-n}$. For one harmonic, set $q_y=f(y)\cos kx$; then $\nabla\cdot\mathbf q=0$ requires $q_x=-(f'/k)\sin kx$. The curl of (\ref{gk}) removes $T$. The vorticity $\partial_xq_y-\partial_yq_x$ is $(w/k)\sin kx$ with $w=f''-k^2f$, so
\begin{equation}
w''=p^2w,\qquad p^2=k^2+1/\ell^2 .
\end{equation}
The solution even in $y$ is $f=A\cosh ky+B\cosh py$. The wall conditions $f(h)=1$, $f'(h)=0$ give
\begin{align}
A&=\frac{p\sinh ph}{D},\qquad B=-\frac{k\sinh kh}{D},\\
D&=p\sinh ph\cosh kh-k\sinh kh\cosh ph .
\end{align}
The $B$ part obeys $\nabla^2\mathbf q=(p^2-k^2)\mathbf q=\mathbf q/\ell^2$ and drops out of the left side of (\ref{gk}). The $A$ part is harmonic and equals $-\kappa\nabla T$. Summing,
\begin{equation}
\kappa T=-q_p\Big(g_0y+\sum_n g_n\frac{A_n}{k_n}\sinh k_ny\,\cos k_nx\Big).
\end{equation}

Two limits show what viscosity does on the midplane. For $\ell\to0$, $f(0)\to1/\cosh kh$. For $\ell\to\infty$, $p\to k$; numerator and denominator of $f(0)=(p\sinh ph-k\sinh kh)/D$ both vanish, and differentiating each with respect to $p$ gives
\begin{equation}
f(0)\to\frac{\sinh kh+kh\cosh kh}{\sinh kh\cosh kh+kh}.
\end{equation}
This is larger than $1/\cosh kh$, so a viscous jet spreads less on its way across. Both limits are positive, and so is $f(0)$ at every $\ell$ between them, because $p>k$ makes both its numerator and $D=\cosh kh\cosh ph\,(p\tanh ph-k\tanh kh)$ positive. A reversal has to come from superposition: halfway between contacts, $\cos k_nx=(-1)^n$, and odd harmonics count against the mean flow.

\subsection*{Numbers for a clean SrTiO$_3$ strip}

Take $T_0=4$ K, a rough sound speed $5\times10^{12}$ nm/s, and assumed lengths $\Lambda_N=1000$ nm and $\Lambda_R=2\times10^5$ nm. The strip has $2h=16000$ nm and $L=48000$ nm; the contacts are 7300 nm wide at half maximum. The peak flux is $q_p=10^5$ eV/(s\,nm$^2$), or $1.6\times10^4$ W/m$^2$. Three acoustic branches have
\begin{equation}
C=\frac{2\pi^2}{5}k_B\Big(\frac{k_BT_0}{\hbar c}\Big)^3=3.91\times10^{-7}\ \text{eV/(K\,nm}^3),
\end{equation}
so that
\begin{align}
\kappa&=\tfrac13(3.91\times10^{-7})(5\times10^{12})(2\times10^5)=1.30\times10^{11}\ \text{eV/(s\,nm\,K)},\\
\ell&=\sqrt{995\times(2\times10^5)/5}=6310\ \text{nm}.
\end{align}
In SI units $\kappa$ is 21 W/(m\,K). The series puts the centre of the hot contact 18 mK above $T_0$.

\emph{Backflow.} On the midplane the flux is $0.645\,q_p$ on the contact axis and $-0.0055\,q_p$ halfway between contacts. It changes sign 14600 nm from the axis. Define a stream function by $q_y=\partial_x\psi$, $q_x=-\partial_y\psi$, with $\psi=0$ on the axis. At the sign change $\psi$ exceeds its largest value on the boundary of the half cell $0\le x\le L/2$ by 1.4\%. It therefore has an interior maximum surrounded by closed streamlines. The recirculating current is 1.4\% of the through current.

Halfway between contacts the local gradient is reversed as well: $-\kappa\partial_yT=-0.0122\,q_p$. The backflow at that point runs \emph{downhill}. By (\ref{gk}) the viscous term there is $-0.0055+0.0122\approx+0.007$ in units of $q_p$, and opposes it.

\emph{Uphill flow.} I traced the streamline that crosses the midplane at 19310 nm and again at 12130 nm by numerical integration. Since $T$ is odd in $y$, it vanishes at both crossings, and the loop argument applies to each half. Along the lower half, 13840 nm long, heat climbs 0.51 mK and descends 0.51 mK; 33\% of the length is uphill. A curve of this length whose ends are 7180 nm apart can reach a depth of at most $\tfrac12\sqrt{13840^2-7180^2}\approx5900$ nm, so it stays at least two mean free paths $\Lambda$ from the wall.

\emph{Entropy.} The strongest uphill flow on the evaluation grid is at $x=4600$ nm, on the grid line nearest the lower wall. In units of $10^{-3}$ eV/(s\,K\,nm$^3$), equation (\ref{balance}) reads there
\begin{equation}
-4.88+5.41=0.53 .
\end{equation}
The flux $\mathbf q/T$ brings in more entropy than it removes, the shear flux carries away still more, and the difference is produced, 98.5\% of it by resistive collisions. This point lies 6 nm from the wall, far inside $\Lambda$. The budget illustrates the equation; it does not predict the crystal's behaviour there.

Over one period and per unit depth, the production is $9.5\times10^5$ eV/(s\,K\,nm), or $1.5\times10^{-4}$ W/(K\,m). Integrating $\sigma$, integrating $-\mathbf q\cdot\nabla T/T_0^2$, and using wall temperatures and fluxes give the same value. Shear supplies 64\% of it. Uphill regions, wall layers included, cover 29\% of the area and contribute $-4.7$\% of the total in the second integral. The latter figure includes the wall layers, where (\ref{gk}) cannot be trusted, and should not be read as a prediction.

\subsection*{Uphill flow without a vortex}

A vortex whose loops are not isotherms is sufficient for uphill flow; within equation (\ref{gk}) it is not necessary. For small $\ell$, $p\approx1/\ell$ and $A\cosh kh\approx1+k\ell\tanh kh$, so at either wall
\begin{equation}
-\kappa\partial_yT\approx q_y+\ell q_p\sum_ng_nk_n\tanh(k_nh)\cos k_nx .
\end{equation}
The sum has zero mean over a period, so it is negative somewhere. Where it outweighs a weak positive $q_y$, heat crosses the wall uphill. With the same strip and $\ell=810$ nm, the computed $q_y$ is nowhere negative on a grid of $240\times64$ points, to within $10^{-9}q_p$. A closed loop would need both signs of $q_y$, so none is present at the grid's resolution. Yet in the full solution $\mathbf q\cdot\kappa\nabla T$ reaches $+0.0017\,q_p^2$ at the wall; the small-$\ell$ formula has the right sign but gives only about half of this. This is a property of the equation, not a prediction. With $\Lambda_N=1000$ nm, $\ell=810$ nm means $\Lambda_R\approx4100$ nm and $\Lambda\approx800$ nm, and the uphill region lies entirely within $\Lambda$ of the wall, where (\ref{gk}) does not apply.

\subsection*{How far this carries over to a real crystal}

Hydrodynamic phonon flow has been discussed for SrTiO$_3$ at a few kelvin, but the two mean free paths above are assumptions, and $\Lambda_R=0.2$ mm is optimistic. The short $\Lambda_N$ matters as much: if normal collisions at 4 K are so rare that $\Lambda_N$ is comparable to the strip thickness, phonons cross the strip almost ballistically and equation (\ref{gk}) does not apply. SrTiO$_3$ is tetragonal at this temperature and usually divided into domains, whose walls can scatter phonons and shorten $\Lambda_R$. With geometry, $T_0$ and $\Lambda_N$ fixed, the midplane flux halfway between contacts passes through zero at $\ell=3240$ nm. That corresponds to $\Lambda_R=5.3\times10^4$ nm and $\kappa=5.6$ W/(m\,K). A resistive length four times shorter than assumed thus removes the reversal at that point. The threshold is that of equation (\ref{gk}); there $\Lambda/\ell\approx0.3$, and kinetic corrections at the walls shift it. Reported conductivities of bulk SrTiO$_3$ crystals peak at a few tens of W/(m\,K) near 20 K and fall roughly as $T^3$ below, to the order of 1 W/(m\,K) at 4 K. That is below the threshold: $\kappa=1$ W/(m\,K) means $\Lambda_R\approx10^4$ nm, $\ell\approx1300$ nm and a forward flux of $+0.010\,q_p$ at that point. The numbers above therefore describe a crystal much cleaner than such samples.

Three other omissions, each changed alone, do less to the reversed flux of $-0.0055\,q_p$:
\begin{itemize}
\item Wall slip, $q_x=-\Lambda\,\partial q_x/\partial n$ with outward normal $n$, gives $-0.0065\,q_p$.
\item A resistance 20\% higher along $x$ gives $-0.0054\,q_p$.
\item Higher gradients in the bulk barely matter here. For a transverse plane-wave drive, the kinetic equation solved without expansion gives the resistance, relative to uniform flow, $r=\frac{\Lambda_R}{3}\big(\frac1I-\frac3{\Lambda_N}\big)$ with $I=\Lambda\int_0^1\frac{1-u^2}{2(1+k^2\Lambda^2u^2)}du$. For a real wave at the third harmonic, $r-1$ is 3.3\% below $\ell^2k^2$. The viscous part of the strip flow is different: it obeys $\nabla^2\mathbf q=+\mathbf q/\ell^2$, which corresponds to negative $k^2$, and needs no temperature gradient, so $r=0$. Solving $r=0$ gives a length of 6327 nm in place of $\ell=6309$ nm, the same for every harmonic that varies slowly over $\Lambda$. With unchanged wall conditions the reversed flux remains $-0.0055\,q_p$.
\end{itemize}

The temperatures are less certain than the flux pattern. Two soft optical branches with a rough gap of 1 meV and the same speed parameter would add 40\% to $C$. If they carried heat with the same velocity and mean free paths, $\kappa$ would rise and the temperature differences fall by a factor 1.4, with the flux pattern unchanged, since it depends on $\ell/h$ and $L/h$. Soft modes need not behave so simply, and the 0.5 mK climb is an order of magnitude.

Your loops are therefore no sign of a broken second law. For this equation the local entropy production is (\ref{sigma}), which is never negative, and not $-\mathbf q\cdot\nabla T/T_0^2$, which can be.
